# Green-Kubo thermal conductivity from the decay of equilibrium energy fluctuations: a program that tests the result

```python
# Result under test: kappa = integral_0^inf <J(t)J(0)> dt / (kB T^2 V),
# obtained by matching the decay of long energy waves to Fourier's law.
# kappa: thermal conductivity; J: total energy flux; c: heat capacity/volume;
# k: wavevector; D = kappa/c: diffusivity; tau: phonon lifetime; v: speed.
# Part A: atomistic dynamics of a pinned quartic chain (model units, kB = 1),
#   H = sum p^2/2 + (q[i+1]-q[i])^2/2 + q^4/4.
# Part B: phonon gas with silicon-like round parameters (eV, nm, ps, K).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm, eigvals, eigvalsh, solve

# ---------------- Part A: molecular dynamics ----------------
rng = np.random.default_rng(7)
sites, copies, temp, dt = 64, 2000, 4.0, 0.08
wave = 2 * np.pi / sites
lattice_k2 = (2 * np.sin(wave / 2)) ** 2


def force(q):
    r = np.roll(q, -1, 0) - q
    return r - np.roll(r, 1, 0) - q * q * q


def advance(q, p, step, count):
    """Velocity Verlet, in place."""
    f = force(q)
    for _ in range(count):
        p += (0.5 * step) * f
        q += step * p
        f = force(q)
        p += (0.5 * step) * f


def site_energy(q, p):
    r2 = (np.roll(q, -1, 0) - q) ** 2
    q2 = q * q
    return 0.5 * p * p + 0.25 * q2 * q2 + 0.25 * (r2 + np.roll(r2, 1, 0))


def bond_flux(q, p):
    """Energy flux from site i to site i+1."""
    return -0.5 * (np.roll(q, -1, 0) - q) * (p + np.roll(p, -1, 0))


def thermal_state(site_temps):
    """Repeated redraw of momenta at the local temperature."""
    width = np.sqrt(site_temps).astype(np.float32)[:, None]
    q = np.zeros((sites, copies), dtype=np.float32)
    for _ in range(50):
        p = rng.standard_normal((sites, copies), dtype=np.float32) * width
        advance(q, p, dt, 8)
    p = rng.standard_normal((sites, copies), dtype=np.float32) * width
    return q, p


# Heat capacity and mean energy per site from the transfer operator
grid = np.linspace(-6.5, 6.5, 161)


def log_z(beta):
    x, y = grid[:, None], grid[None, :]
    kernel = np.exp(-beta * (0.5 * (x - y) ** 2 + (x**4 + y**4) / 8))
    top = eigvalsh(kernel * (grid[1] - grid[0]))[-1]
    return np.log(top) + 0.5 * np.log(2 * np.pi / beta)


beta, h = 1 / temp, 0.002
lz = [log_z(beta + s * h) for s in (-1, 0, 1)]
energy_exact = -(lz[2] - lz[0]) / (2 * h)
c_chain = beta**2 * (lz[2] - 2 * lz[1] + lz[0]) / h**2

# Equilibrium run
q, p = thermal_state(np.full(sites, temp))

# Local conservation, by finite difference of the site energies
q0, p0 = q[:, :5].astype(float), p[:, :5].astype(float)
shifted = []
for s in (1e-4, -1e-4):
    qa, pa = q0.copy(), p0.copy()
    advance(qa, pa, s, 1)
    shifted.append(site_energy(qa, pa))
rate = (shifted[0] - shifted[1]) / 2e-4
flux = bond_flux(q0, p0)
conservation_error = np.max(np.abs(rate + flux - np.roll(flux, 1, 0)))
assert conservation_error < 1e-4

samples, stride = 900, 4
dts = dt * stride
index = np.arange(sites)
phases = np.array([g(m * wave * index) for m in (1, 2, 3)
                   for g in (np.cos, np.sin)], dtype=np.float32)
current = np.empty((samples, copies))
modes = np.empty((samples, 6, copies))
mean_energy = 0.0
for n in range(samples):
    e = site_energy(q, p)
    mean_energy += float(e.mean(dtype=float)) / samples
    modes[n] = phases @ e
    current[n] = bond_flux(q, p).sum(axis=0)
    advance(q, p, dt, stride)

c_fluct = np.mean(np.sum(modes**2, axis=1)) / 3 / (sites * temp**2)
assert abs(mean_energy / energy_exact - 1) < 0.02
assert abs(c_fluct / c_chain - 1) < 0.08  # sampling error below 2 percent


def lagged(a, lag):
    n = samples - lag
    return np.einsum('tm,tm->m', a[:n], a[lag:]) / n


lag_half, lag_full = int(25 / dts), int(50 / dts)
running = 0.5 * lagged(current, 0)
for lag in range(1, lag_full + 1):
    running = running + lagged(current, lag)
    if lag == lag_half:
        gk_half = running.mean() * dts / (sites * temp**2)
gk_copies = running * dts / (sites * temp**2)
gk_chain = gk_copies.mean()
gk_error = gk_copies.std() / np.sqrt(copies)
assert abs(gk_half / gk_chain - 1) < 0.10


def wave_corr(lag):
    return lagged(modes[:, 0], lag) + lagged(modes[:, 1], lag)


# Conductivity from the decay of the longest energy wave
fit_lags = np.arange(50, 251, 50)
corr = np.array([wave_corr(lag) for lag in fit_lags])


def decay_rate(c_of_t):
    return -np.polyfit(fit_lags * dts, np.log(c_of_t), 1)[0]


gamma_chain = decay_rate(corr.mean(axis=1))
groups = corr.reshape(len(fit_lags), 10, -1).mean(axis=2)
gamma_error = np.std([decay_rate(groups[:, g]) for g in range(10)],
                     ddof=1) / np.sqrt(10)
kappa_decay = gamma_chain * c_chain / lattice_k2
kappa_decay_error = gamma_error * c_chain / lattice_k2
# allowance: sampling error of both sides, finite wavelength, and the choice
# of cut and fit window; the printed +- values cover sampling error only
assert abs(kappa_decay / gk_chain - 1) < 0.15

# Regression hypothesis: imposed temperature wave against spontaneous decay
amplitude = 0.3
q, p = thermal_state(temp * (1 + amplitude * np.cos(wave * index)))
imposed = [float((phases[0] @ site_energy(q, p)).mean())]
for _ in range(3):
    advance(q, p, dt, 100 * stride)
    imposed.append(float((phases[0] @ site_energy(q, p)).mean()))
imposed = np.array(imposed) / imposed[0]
spontaneous = np.array([wave_corr(lag).mean() for lag in (0, 100, 200, 300)])
spontaneous /= spontaneous[0]
assert np.max(np.abs(imposed - spontaneous)) < 0.08

# ---------------- Part B: phonon gas ----------------
kb = const.k / const.e                    # eV/K
to_si = const.e / (1e-9 * 1e-12)          # eV/(nm ps K) -> W/(m K)
T, c, v, tau = 300.0, 0.010, 6.0, 7.0
path = v * tau
mu0, w0 = np.polynomial.legendre.leggauss(48)


def phonon_gas(k, caps, taus):
    """Decay matrix, energy vector and flux vector; collisions keep energy."""
    ca = np.outer(caps, w0 / 2).ravel()
    ta = np.repeat(taus, len(mu0))
    mu = np.tile(mu0, len(caps))
    s = np.sqrt(ca)
    u = s / ta / np.sqrt(np.sum(ca / ta))
    matrix = np.diag(1 / ta + 1j * k * v * mu) - np.outer(u, u)
    return matrix, s, v * mu * s


def flux_integral(k, caps, taus, t_end, points):
    """Quadrature of the flux correlation divided by kB T^2."""
    matrix, s, j = phonon_gas(k, caps, taus)
    times = np.linspace(0, t_end, points)
    prop = expm(-matrix * times[1])
    vec, values = j.astype(complex), []
    for _ in times:
        values.append((j @ vec).real)
        vec = prop @ vec
    return simpson(np.array(values), x=times)


def slow_rate(k, caps, taus):
    return np.min(eigvals(phonon_gas(k, caps, taus)[0]).real)


grey = ([c], [tau])
long_path = 10 * path
long_cap = 0.5 * c * path / long_path
short_path = 0.5 * c * path / (c - long_cap)
spread = ([c - long_cap, long_cap], [short_path / v, long_path / v])

kappa = flux_integral(0.0, *grey, 40 * tau, 4001)
kappa_spread = flux_integral(0.0, *spread, 40 * long_path / v, 4001)
k_tiny = 2 * np.pi / 2e5
kappa_slow = slow_rate(k_tiny, *grey) * c / k_tiny**2
kappa_spread_slow = slow_rate(k_tiny, *spread) * c / k_tiny**2
assert abs(kappa / (c * v**2 * tau / 3) - 1) < 1e-5
assert abs(kappa_slow / kappa - 1) < 1e-4
assert abs(kappa_spread_slow / kappa_spread - 1) < 1e-3
assert abs(kappa_spread / kappa - 1) < 1e-4
D = kappa / c

# Slope of the energy correlation against the integrated flux correlation
k_test, t_test, dh = 2 * np.pi / 500, 20.0, 0.05
matrix, s, j = phonon_gas(k_test, *grey)
c_plus, c_minus = [(s @ expm(-matrix * t) @ s).real
                   for t in (t_test + dh, t_test - dh)]
slope_side = -(c_plus - c_minus) / (2 * dh) / k_test**2
flux_side = flux_integral(k_test, *grey, t_test, 801)
assert abs(slope_side / flux_side - 1) < 1e-4

# Finite wavelength: slow decay rate has a closed form
x = k_test * path
rate_500 = slow_rate(k_test, *grey)
assert abs(rate_500 * tau / (1 - x / np.tan(x)) - 1) < 1e-7
rate_ratio_500 = rate_500 / (D * k_test**2)

# Plateau and its loss at fixed wavelength
period = 10000.0
k_long = 2 * np.pi / period
matrix, s, j = phonon_gas(k_long, *grey)
life = 1 / (D * k_long**2)
plateau_times = [tau, 20 * tau, life, 10 * life]
plateau = [(j @ solve(matrix, j - expm(-matrix * t) @ j)).real / kappa
           for t in plateau_times]
assert abs(plateau[1] - 1) < 0.01
assert abs(plateau[2] - np.exp(-1)) < 0.01
assert abs(plateau[3]) < 1e-3


def steady_ratio(k, caps, taus):
    """Effective conductivity for steady heating, relative to kappa."""
    matrix, s, _ = phonon_gas(k, caps, taus)
    area = (s @ solve(matrix, s.astype(complex))).real / (s @ s)
    return 1 / (area * D * k**2)


periods = (1000.0, 300.0, 100.0)
steady = []
for length in periods:
    k = 2 * np.pi / length
    x = k * path
    one, two = steady_ratio(k, *grey), steady_ratio(k, *spread)
    assert abs(one / (3 * (x / np.arctan(x) - 1) / x**2) - 1) < 1e-7
    assert two < one < 1
    steady.append((length, one, two))

# Sizes of other neglected effects, from rough silicon-like inputs
debye, atoms, expansion, bulk_gpa, hot = 640.0, 50.0, 8e-6, 100.0, 380.0
xd = debye / T
debye_ratio = 3 / xd**3 * quad(
    lambda y: y**4 * np.exp(-y) / (-np.expm1(-y)) ** 2, 0, xd)[0]
c_classical = 3 * atoms * kb
bulk = bulk_gpa * 1e9 * 1e-27 / const.e
expansion_ratio = expansion**2 * bulk * T / c

print("CHAIN, model units: sites, copies, T, time step:",
      sites, copies, temp, dt)
print(f"local conservation, largest error: {conservation_error:.1e}")
print(f"mean energy per site, MD / transfer operator: "
      f"{mean_energy:.3f} / {energy_exact:.3f}")
print(f"heat capacity per site, MD / transfer operator: "
      f"{c_fluct:.3f} / {c_chain:.3f}")
print(f"Green-Kubo kappa cut at time 25: {gk_half:.3f}")
print(f"Green-Kubo kappa cut at time 50: {gk_chain:.3f} +- {gk_error:.3f}")
print(f"decay rate of longest wave: {gamma_chain:.5f} +- {gamma_error:.5f}")
print(f"kappa from that decay: {kappa_decay:.3f} +- {kappa_decay_error:.3f}")
print(f"relative amplitude of imposed temperature wave: {amplitude}")
for n in range(4):
    print(f"time {n * 100 * dts:.0f}: imposed wave {imposed[n]:.3f}, "
          f"spontaneous {spontaneous[n]:.3f}")
print(f"PHONON GAS: T = {T:.0f} K, c = {c:.3f} eV/(nm^3 K), "
      f"v = {v:.1f} nm/ps, tau = {tau:.1f} ps")
print(f"mean free path: {path:.1f} nm")
print(f"energy fluctuation kB T^2 c: {kb * T**2 * c:.5f} eV^2/nm^3")
print(f"flux correlation at t=0: {kb * T**2 * c * v**2 / 3:.5f} "
      "eV^2/(nm ps^2)")
print(f"kappa, Green-Kubo quadrature: {kappa:.5f} eV/(nm ps K)")
print(f"kappa, slow decay rate: {kappa_slow:.5f} eV/(nm ps K)")
print(f"kappa converted: {kappa / 10:.5f} eV/(angstrom ps K) = "
      f"{kappa * to_si:.1f} W/(m K)")
print(f"diffusivity: {D:.2f} nm^2/ps")
print(f"slope side / flux side at 500 nm, 20 ps: "
      f"{slope_side:.6f} / {flux_side:.6f} eV/(nm ps K)")
print(f"Fourier decay time at period {period:.0f} nm: {life:.0f} ps")
for t, value in zip(plateau_times, plateau):
    print(f"running integral / kappa at {t:.0f} ps: {value:.5f}")
print(f"slow decay rate / Fourier rate at 500 nm: {rate_ratio_500:.4f}")
print(f"two-path gas: paths {short_path:.1f} and {long_path:.0f} nm, "
      f"long-path share of c {long_cap / c:.3f}")
print(f"two-path kappa: {kappa_spread:.5f} eV/(nm ps K)")
for length, one, two in steady:
    print(f"steady heating, period {length:.0f} nm: kappa_eff/kappa "
          f"{one:.3f} one path, {two:.3f} two paths")
print(f"rough inputs: Debye {debye:.0f} K, {atoms:.0f} atoms/nm^3, "
      f"volume expansion {expansion:.0e} 1/K, bulk modulus {bulk_gpa:.0f} GPa")
print(f"classical heat capacity: {c_classical:.5f} eV/(nm^3 K)")
print(f"quantum / classical heat capacity (Debye): {debye_ratio:.3f}")
print(f"thermal-expansion coupling (cp-cv)/cv: {expansion_ratio:.1e}")
print(f"kappa({hot:.0f} K)/kappa({T:.0f} K) if tau ~ 1/T at fixed c: {T / hot:.3f}")
print("success")
```

Output:

```
CHAIN, model units: sites, copies, T, time step: 64 2000 4.0 0.08
local conservation, largest error: 4.7e-06
mean energy per site, MD / transfer operator: 3.384 / 3.386
heat capacity per site, MD / transfer operator: 0.817 / 0.819
Green-Kubo kappa cut at time 25: 0.482
Green-Kubo kappa cut at time 50: 0.467 +- 0.009
decay rate of longest wave: 0.00522 +- 0.00014
kappa from that decay: 0.444 +- 0.012
relative amplitude of imposed temperature wave: 0.3
time 0: imposed wave 1.000, spontaneous 1.000
time 32: imposed wave 0.857, spontaneous 0.851
time 64: imposed wave 0.739, spontaneous 0.720
time 96: imposed wave 0.636, spontaneous 0.615
PHONON GAS: T = 300 K, c = 0.010 eV/(nm^3 K), v = 6.0 nm/ps, tau = 7.0 ps
mean free path: 42.0 nm
energy fluctuation kB T^2 c: 0.07756 eV^2/nm^3
flux correlation at t=0: 0.93067 eV^2/(nm ps^2)
kappa, Green-Kubo quadrature: 0.84000 eV/(nm ps K)
kappa, slow decay rate: 0.84000 eV/(nm ps K)
kappa converted: 0.08400 eV/(angstrom ps K) = 134.6 W/(m K)
diffusivity: 84.00 nm^2/ps
slope side / flux side at 500 nm, 20 ps: 0.676716 / 0.676717 eV/(nm ps K)
Fourier decay time at period 10000 nm: 30155 ps
running integral / kappa at 7 ps: 0.63208
running integral / kappa at 140 ps: 0.99565
running integral / kappa at 30155 ps: 0.36796
running integral / kappa at 301551 ps: 0.00005
slow decay rate / Fourier rate at 500 nm: 1.0191
two-path gas: paths 22.1 and 420 nm, long-path share of c 0.050
two-path kappa: 0.84000 eV/(nm ps K)
steady heating, period 1000 nm: kappa_eff/kappa 0.982 one path, 0.647 two paths
steady heating, period 300 nm: kappa_eff/kappa 0.850 one path, 0.528 two paths
steady heating, period 100 nm: kappa_eff/kappa 0.510 one path, 0.392 two paths
rough inputs: Debye 640 K, 50 atoms/nm^3, volume expansion 8e-06 1/K, bulk modulus 100 GPa
classical heat capacity: 0.01293 eV/(nm^3 K)
quantum / classical heat capacity (Debye): 0.805
thermal-expansion coupling (cp-cv)/cv: 1.2e-03
kappa(380 K)/kappa(300 K) if tau ~ 1/T at fixed c: 0.789
success
```
